# Short-circuit depolarization field of a ferroelectric film with a dead layer: a program that tests the result

```python
"""Short-circuit depolarization field of a ferroelectric film with a dead layer.

Result under test:
    E_f = -P d_d / [eps0 (eps_f d_d + eps_d d_f)]
E_f: field in the film, positive along the spontaneous polarization P
d_f, eps_f: thickness and relative permittivity of the film
d_d, eps_d: thickness and relative permittivity of the dead layer
The reference is a grid solution of Poisson's equation, grounded at both ends.
All quantities are in SI units.
"""
import numpy as np
from scipy.constants import epsilon_0 as eps0
from scipy.optimize import minimize_scalar


def film_field_formula(P, d_f, eps_f, d_d, eps_d):
    return -P * d_d / (eps0 * (eps_f * d_d + eps_d * d_f))


def poisson_fields(layers, sheets=None, cells=20):
    """Field in each layer (thickness, permittivity, polarization).

    sheets maps the index of an internal interface (1, 2, ...) to a free
    charge per area. Both outer electrodes have zero potential.
    """
    width = np.repeat([t / cells for t, _, _ in layers], cells)
    eps = np.repeat([e for _, e, _ in layers], cells)
    pol = np.repeat([p for _, _, p in layers], cells)
    c = eps0 * eps / width
    matrix = (np.diag(c[:-1] + c[1:])
              - np.diag(c[1:-1], 1) - np.diag(c[1:-1], -1))
    source = -np.diff(pol)
    for interface, charge in (sheets or {}).items():
        source[interface * cells - 1] += charge
    phi = np.concatenate(([0.0], np.linalg.solve(matrix, source), [0.0]))
    field = (-np.diff(phi) / width).reshape(len(layers), cells)
    assert np.ptp(field, axis=1).max() < 1e-7 * abs(field).max()
    return field.mean(axis=1)


def close(a, b, rtol=1e-8):
    return np.isclose(a, b, rtol=rtol, atol=0.0)


nm = 1e-9
d_f, eps_f = 10 * nm, 30.0
d_d, eps_d = 0.5 * nm, 10.0
P = 0.2

# Main result against the grid solution
E_f, E_d = poisson_fields([(d_f, eps_f, P), (d_d, eps_d, 0.0)])
E_formula = film_field_formula(P, d_f, eps_f, d_d, eps_d)
assert close(E_f, E_formula)
assert E_f < 0 < E_d

# Electrode charge and screening fractions
D = eps0 * eps_d * E_d
total = eps_f * d_d + eps_d * d_f
E_isolated = -P / (eps0 * eps_f)
assert close(D, P * eps_d * d_f / total)
assert close(E_f / E_isolated, eps_f * d_d / total)

# Thin and thick dead-layer limits
E_thin = poisson_fields([(d_f, eps_f, P), (1e-5 * nm, eps_d, 0.0)])[0]
E_thick = poisson_fields([(d_f, eps_f, P), (1e6 * nm, eps_d, 0.0)])[0]
assert abs(E_thin / E_isolated) < 1e-5
assert close(E_thick, E_isolated, 1e-5)  # finite thickness leaves about 3e-6


# Minimum of the field energy at fixed P, with no use of the voltage condition
def energy(displacement):
    film = (displacement - P) ** 2 * d_f / (2 * eps0 * eps_f)
    dead = displacement ** 2 * d_d / (2 * eps0 * eps_d)
    return film + dead


best = minimize_scalar(energy, bounds=(-P, 2 * P), method="bounded",
                       options={"xatol": 1e-10})
assert close(best.x, D, 1e-6)  # accuracy of a numerical minimum
assert close(best.fun, P * abs(E_f) * d_f / 2)

# Dead layer divided between the two electrodes
E_split = poisson_fields([(d_d / 2, eps_d, 0.0), (d_f, eps_f, P),
                          (d_d / 2, eps_d, 0.0)])[1]
assert close(E_split, E_formula)

# Reading in which P is the total polarization, linear response included
E_total_P = poisson_fields([(d_f, 1.0, P), (d_d, eps_d, 0.0)])[0]
assert close(E_total_P, film_field_formula(P, d_f, 1.0, d_d, eps_d))
P_total = P + eps0 * (eps_f - 1) * E_f
assert close(E_f, film_field_formula(P_total, d_f, 1.0, d_d, eps_d))

# Reading in which the 10 nm includes the dead layer
E_included = poisson_fields([(d_f - d_d, eps_f, P), (d_d, eps_d, 0.0)])[0]
assert close(E_included,
             film_field_formula(P, d_f - d_d, eps_f, d_d, eps_d))

# Trapped charge at the interface between film and dead layer
sheet = -P / 2
E_f_trap, E_d_trap = poisson_fields(
    [(d_f, eps_f, P), (d_d, eps_d, 0.0)], {1: sheet})
assert close(E_f_trap, film_field_formula(P + sheet, d_f, eps_f, d_d, eps_d))
assert close(E_f_trap, E_f / 2) and close(E_d_trap, E_d / 2)

print(f"Film thickness: {d_f / nm:.1f} nm")
print(f"Film relative permittivity: {eps_f:.0f}")
print(f"Dead-layer thickness: {d_d / nm:.1f} nm")
print(f"Dead-layer relative permittivity: {eps_d:.0f}")
print(f"Spontaneous polarization: {P:.1f} C/m^2")
print(f"Vacuum permittivity: {eps0:.4e} F/m")
print(f"eps_f d_d: {eps_f * d_d / nm:.1f} nm")
print(f"eps_d d_f: {eps_d * d_f / nm:.1f} nm")
print(f"Sum of these two: {total / nm:.1f} nm")
print(f"Film field, formula: {E_formula:.4e} V/m")
print(f"Film field, Poisson grid: {E_f:.4e} V/m")
print(f"Film field, converted: {E_f / 1e8:.3f} MV/cm")
print(f"Dead-layer field: {E_d:.4e} V/m")
print(f"Ratio of field magnitudes, dead layer to film: {E_d / -E_f:.1f}")
print(f"Potential difference across each layer, magnitude: {E_d * d_d:.4f} V")
print(f"Electrode charge density, magnitude: {D:.4f} C/m^2")
print(f"Electrode charge divided by P: {D / P:.4f}")
print(f"Isolated-film field: {E_isolated:.4e} V/m")
print(f"Short-circuit field / isolated field: {E_f / E_isolated:.4f}")
print(f"Field energy per area: {best.fun:.4f} J/m^2")
print(f"Electrode charge at energy minimum: {best.x:.4f} C/m^2")
print(f"Film field, divided dead layer: {E_split:.4e} V/m")
print(f"Total film polarization in main reading: {P_total:.4f} C/m^2")
print(f"Film field if P is the total polarization: {E_total_P:.4e} V/m")
print(f"Film field if 10 nm includes dead layer: {E_included:.4e} V/m")
print(f"Trapped sheet in last example: {sheet:.1f} C/m^2")
print(f"Film field with trapped sheet: {E_f_trap:.4e} V/m")
print(f"Dead-layer field with trapped sheet: {E_d_trap:.4e} V/m")
print("ALL CHECKS PASSED")
```

It prints:

```
Film thickness: 10.0 nm
Film relative permittivity: 30
Dead-layer thickness: 0.5 nm
Dead-layer relative permittivity: 10
Spontaneous polarization: 0.2 C/m^2
Vacuum permittivity: 8.8542e-12 F/m
eps_f d_d: 15.0 nm
eps_d d_f: 100.0 nm
Sum of these two: 115.0 nm
Film field, formula: -9.8209e+07 V/m
Film field, Poisson grid: -9.8209e+07 V/m
Film field, converted: -0.982 MV/cm
Dead-layer field: 1.9642e+09 V/m
Ratio of field magnitudes, dead layer to film: 20.0
Potential difference across each layer, magnitude: 0.9821 V
Electrode charge density, magnitude: 0.1739 C/m^2
Electrode charge divided by P: 0.8696
Isolated-film field: -7.5294e+08 V/m
Short-circuit field / isolated field: 0.1304
Field energy per area: 0.0982 J/m^2
Electrode charge at energy minimum: 0.1739 C/m^2
Film field, divided dead layer: -9.8209e+07 V/m
Total film polarization in main reading: 0.1748 C/m^2
Film field if P is the total polarization: -1.1238e+08 V/m
Film field if 10 nm includes dead layer: -1.0267e+08 V/m
Trapped sheet in last example: -0.1 C/m^2
Film field with trapped sheet: -4.9105e+07 V/m
Dead-layer field with trapped sheet: 9.8209e+08 V/m
ALL CHECKS PASSED
```
